# Flat-band voltage shift from positive charge at a silicon–silica interface: test program

```python
# Result under test: a fixed sheet of N positive elementary charges per area at
# the oxide-silicon interface shifts the flat-band voltage by
#     shift = -e N t / (eps0 eps_ox),
# t = oxide thickness, eps_ox = relative permittivity of the oxide.
# Gate voltage is counted from the flat-band voltage without the sheet.
# Internal units: nm, volt, elementary charge. Position z = 0 is the interface,
# the gate is at z = -t, and silicon fills z > 0.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import j0

e = const.e
eps0 = const.epsilon_0 / e * 1e-9          # e / (V nm)
temperature = 300.0                        # K
v_thermal = const.k * temperature / e      # V
t_ox = 5.0                                 # nm
rel_ox, rel_si = 3.9, 11.7
eps_ox, eps_si = rel_ox * eps0, rel_si * eps0
n_sheet = 1e12 * 1e-14                     # nm^-2
acceptors = 1e17 * 1e-21                   # nm^-3
n_intrinsic = 1e10 * 1e-21                 # nm^-3, rough
n_minority = n_intrinsic**2 / acceptors

# Derived formula
shift = -n_sheet * t_ox / eps_ox

# Finite-volume grid: uniform in oxide, graded in silicon
n_ox = 100
s = np.linspace(0, 1, 301)
z = np.concatenate([np.linspace(-t_ox, 0, n_ox + 1),
                    400 * np.sinh(6 * s[1:]) / np.sinh(6)])
h = np.diff(z)
in_si = np.arange(len(h)) >= n_ox
eps_cell = np.where(in_si, eps_si, eps_ox)
link = eps_cell / h
si_width = np.zeros(len(z))
si_width[:-1] += 0.5 * h * in_si
si_width[1:] += 0.5 * h * in_si


def silicon_density(psi):
    return (acceptors * np.expm1(-psi / v_thermal)
            - n_minority * np.expm1(psi / v_thermal))


def solve_poisson(v_gate, fixed):
    """Potential on the grid; fixed = fixed charge per area at each node."""
    psi = np.zeros(len(z))
    psi[0] = v_gate
    for _ in range(500):
        flux = link * np.diff(psi)
        residual = np.diff(flux) + (si_width * silicon_density(psi) + fixed)[1:-1]
        slope = -(acceptors * np.exp(-psi / v_thermal)
                  + n_minority * np.exp(psi / v_thermal)) / v_thermal
        band = np.zeros((3, len(z) - 2))
        band[0, 1:] = link[1:-1]
        band[1] = -(link[:-1] + link[1:]) + (si_width * slope)[1:-1]
        band[2, :-1] = link[1:-1]
        step = solve_banded((1, 1), band, -residual)
        largest = np.max(np.abs(step))
        psi[1:-1] += step * min(1.0, 0.1 / max(largest, 1e-30))
        if largest < 1e-10:
            return psi
    raise RuntimeError("Poisson solver did not converge")


def flat_band(fixed):
    return brentq(lambda v: solve_poisson(v, fixed)[n_ox], -1, 1, xtol=1e-10)


no_charge = np.zeros(len(z))
at_interface = no_charge.copy()
at_interface[n_ox] = n_sheet
mid_oxide = no_charge.copy()
mid_oxide[n_ox // 2] = n_sheet
layer = no_charge.copy()                   # even layer, last 1 nm of oxide
layer[n_ox - 20:n_ox + 1] = n_sheet / 20
layer[[n_ox - 20, n_ox]] *= 0.5

v_bare = flat_band(no_charge)
shift_numeric = flat_band(at_interface) - v_bare
shift_mid = flat_band(mid_oxide) - v_bare
shift_layer = flat_band(layer) - v_bare
assert abs(shift_numeric - shift) < 1e-6
assert -0.235 < shift_numeric < -0.225
# First-moment law: distance of the charge from the gate sets the shift
assert abs(shift_mid + n_sheet * 2.5 / eps_ox) < 1e-6
assert abs(shift_layer + n_sheet * 4.5 / eps_ox) < 1e-6

# The whole surface-potential curve slides rigidly
for v in (-0.8, -0.2, 0.3, 1.0):
    moved = solve_poisson(v + shift, at_interface)[n_ox]
    assert abs(moved - solve_poisson(v, no_charge)[n_ox]) < 1e-7


def image_charges(psi):
    return link[0] * (psi[0] - psi[1]), np.sum(si_width * silicon_density(psi))


psi_flat = solve_poisson(shift_numeric, at_interface)
psi_old = solve_poisson(0.0, at_interface)
gate_flat, si_flat = image_charges(psi_flat)
gate_old, si_old = image_charges(psi_old)
assert abs(gate_flat + n_sheet) < 1e-7 and abs(si_flat) < 1e-7
assert abs(gate_old + si_old + n_sheet) < 1e-7
assert psi_old[n_ox] > 0 and gate_old < 0 and si_old < 0
field_ox = (psi_flat[1] - psi_flat[0]) / h[0]       # V/nm, towards the gate
assert abs(field_ox - n_sheet / eps_ox) < 1e-7

# Discrete charges: linear (Debye) screening in silicon, metal gate at z = -t
debye = np.sqrt(eps_si * v_thermal / acceptors)
depth = 1.0                                # nm inside silicon


def kernel(k, where):
    """Lateral Fourier transform of the potential of one interface charge."""
    decay = np.sqrt(k**2 + 1 / debye**2)
    return np.exp(-decay * where) / (eps_ox * k / np.tanh(k * t_ox)
                                     + eps_si * decay)


node = n_ox + np.argmin(np.abs(z[n_ox:] - depth))
for k in (0.05, 0.3):
    mass_cell = eps_cell * (k**2 + in_si / debye**2) * h / 2
    band = np.zeros((3, len(z) - 2))
    band[0, 1:] = -link[1:-1]
    band[1] = link[:-1] + link[1:] + mass_cell[:-1] + mass_cell[1:]
    band[2, :-1] = -link[1:-1]
    source = np.zeros(len(z) - 2)
    source[n_ox - 1] = 1.0
    direct = solve_banded((1, 1), band, source)[node - 1]
    assert abs(direct / kernel(k, z[node]) - 1) < 5e-3

variance = n_sheet / (2 * np.pi) * quad(
    lambda k: k * kernel(k, depth)**2, 1e-9, 20, limit=200)[0]
spread = np.sqrt(variance)
# Random placement of charges in a large disc, real-space potentials summed
k_grid = np.linspace(1e-9, 15, 6001)
r_grid = np.linspace(0, 80, 401)
weight = k_grid * kernel(k_grid, depth) / (2 * np.pi)
phi_r = np.array([np.trapezoid(weight * j0(k_grid * r), k_grid)
                  if hasattr(np, "trapezoid")
                  else np.trapz(weight * j0(k_grid * r), k_grid)
                  for r in r_grid])
rng = np.random.default_rng(7)
samples = 20000
counts = rng.poisson(n_sheet * np.pi * 80**2, samples)
radii = 80 * np.sqrt(rng.random(counts.sum()))
owner = np.repeat(np.arange(samples), counts)
potential = np.bincount(owner, np.interp(radii, r_grid, phi_r), samples)
spread_random = potential.std()
assert abs(spread_random / spread - 1) < 0.08       # sampling error about 1-2 %
assert abs(potential.mean() / (n_sheet * kernel(1e-9, depth)) - 1) < 0.02

# Field penetration into the gate: sharp-edged Thomas-Fermi electron gas at
# roughly aluminium's density. Electron spill-out past the edge is left out; it
# can reverse the sign of this change at a real aluminium gate.
n_metal = 180.0                            # nm^-3, rough for aluminium
fermi = (const.hbar**2 * (3 * np.pi**2 * n_metal * 1e27)**(2 / 3)
         / (2 * const.m_e * e))            # eV
tf_length = np.sqrt(2 * eps0 * fermi / (3 * n_metal))
gate_drop = n_sheet * tf_length / eps0


def first_integral(phi):
    stored = quad(lambda u: n_metal * ((1 + u / fermi)**1.5 - 1), 0, phi)[0]
    return stored - n_sheet**2 / (2 * eps0)


assert abs(brentq(first_integral, 1e-4, 1) / gate_drop - 1) < 0.01

# Interface traps between midgap and the Fermi level (rough trap density)
trap_density = 1e11 * 1e-14                # nm^-2 eV^-1
trap_range = v_thermal * np.log(acceptors / n_intrinsic)
trap_shift = trap_density * trap_range * t_ox / eps_ox

# Tunnelling through the tilted oxide barrier (rough barrier and mass)
barrier, mass = 3.1, 0.4                   # eV, electron masses


def kappa(x):
    height = (barrier - field_ox * x) * e
    return np.sqrt(2 * mass * const.m_e * height) / const.hbar * 1e-9


exponent = 2 * quad(kappa, 0, t_ox)[0]
# Logarithmic derivative u of the wave function obeys u' = kappa^2 - u^2
wave = solve_ivp(lambda x, y: [kappa(x)**2 - y[0]**2, y[0]], (0, t_ox),
                 [kappa(0), 0.0], rtol=1e-9, atol=1e-10)
assert abs(2 * wave.y[1, -1] / exponent - 1) < 0.01

layer_change = shift_layer - shift_numeric
assert spread > max(layer_change, gate_drop, trap_shift)
breakdown = 10.0                           # MV/cm, rough
valence_states = 3e19                      # cm^-3, rough
assert field_ox * 10 < 0.1 * breakdown

print("INPUTS")
print(f"sheet density N = {n_sheet*1e14:.2e} cm^-2")
print(f"oxide thickness = {t_ox:.1f} nm")
print(f"relative permittivity, oxide = {rel_ox:.1f}")
print(f"relative permittivity, silicon = {rel_si:.1f}")
print(f"acceptor density = {acceptors*1e21:.1e} cm^-3")
print(f"intrinsic density (rough) = {n_intrinsic*1e21:.1e} cm^-3")
print(f"temperature = {temperature:.0f} K")
print(f"elementary charge = {e:.4e} C")
print(f"vacuum permittivity = {const.epsilon_0:.4e} F/m")
print("MAIN RESULT")
print(f"sheet charge = {n_sheet*e*1e20:.4f} uC/cm2")
print(f"oxide capacitance = {eps_ox/t_ox*e*1e20:.4f} uF/cm2")
print(f"oxide field at flat band = {field_ox*10:.3f} MV/cm")
print(f"flat-band shift, formula = {shift:.4f} V")
print(f"flat-band shift, Poisson solver = {shift_numeric:.4f} V")
print(f"shift, sheet at mid-oxide = {shift_mid:.4f} V")
print(f"shift, charge in last 1 nm = {shift_layer:.4f} V")
print("IMAGE CHARGE (units of 1e12 e/cm2)")
print(f"flat band: gate = {gate_flat*100:.3f}")
print(f"flat band: silicon = {abs(si_flat)*100:.3f} (size)")
print(f"old flat-band voltage: gate = {gate_old*100:.3f}")
print(f"old flat-band voltage: silicon = {si_old*100:.3f}")
print(f"surface potential there = {psi_old[n_ox]:.4f} V")
print("NEGLECTED EFFECTS")
print(f"typical charge spacing N^(-1/2) = {n_sheet**-0.5:.1f} nm")
print(f"silicon Debye length = {debye:.1f} nm")
print(f"potential spread at 1 nm depth = {spread*1e3:.0f} mV")
print(f"same, random placement = {spread_random*1e3:.0f} mV")
print(f"thermal voltage = {v_thermal*1e3:.1f} mV")
print(f"change from 1 nm charge layer = {layer_change*1e3:+.1f} mV")
print(f"gate electron density (rough) = {n_metal*1e21:.1e} cm^-3")
print(f"gate Fermi energy = {fermi:.1f} eV")
print(f"gate screening length = {tf_length:.3f} nm")
print(f"change from gate screening (sharp-edged gas) = {-gate_drop*1e3:+.1f} mV")
print(f"trap density (rough) = {trap_density*1e14:.1e} cm^-2 eV^-1")
print(f"trap energy range = {trap_range:.3f} eV")
print(f"trap shift (size) = {trap_shift*1e3:.1f} mV")
print(f"breakdown field (rough) = {breakdown:.0f} MV/cm")
print(f"field / breakdown field = {field_ox*10/breakdown:.3f}")
print(f"tunnel barrier (rough) = {barrier:.1f} eV")
print(f"tunnel mass (rough) = {mass:.1f} electron masses")
print(f"tunnelling exponent = {exponent:.1f}")
print(f"tunnelling factor = {np.exp(-exponent):.0e}")
print(f"valence-band states (rough) = {valence_states:.0e} cm^-3")
print(f"holes / valence-band states = {acceptors*1e21/valence_states:.4f}")
print("all tests passed")
```

Printed output:

```
INPUTS
sheet density N = 1.00e+12 cm^-2
oxide thickness = 5.0 nm
relative permittivity, oxide = 3.9
relative permittivity, silicon = 11.7
acceptor density = 1.0e+17 cm^-3
intrinsic density (rough) = 1.0e+10 cm^-3
temperature = 300 K
elementary charge = 1.6022e-19 C
vacuum permittivity = 8.8542e-12 F/m
MAIN RESULT
sheet charge = 0.1602 uC/cm2
oxide capacitance = 0.6906 uF/cm2
oxide field at flat band = 0.464 MV/cm
flat-band shift, formula = -0.2320 V
flat-band shift, Poisson solver = -0.2320 V
shift, sheet at mid-oxide = -0.1160 V
shift, charge in last 1 nm = -0.2088 V
IMAGE CHARGE (units of 1e12 e/cm2)
flat band: gate = -1.000
flat band: silicon = 0.000 (size)
old flat-band voltage: gate = -0.612
old flat-band voltage: silicon = -0.388
surface potential there = 0.1420 V
NEGLECTED EFFECTS
typical charge spacing N^(-1/2) = 10.0 nm
silicon Debye length = 12.9 nm
potential spread at 1 nm depth = 51 mV
same, random placement = 51 mV
thermal voltage = 25.9 mV
change from 1 nm charge layer = +23.2 mV
gate electron density (rough) = 1.8e+23 cm^-3
gate Fermi energy = 11.6 eV
gate screening length = 0.049 nm
change from gate screening (sharp-edged gas) = -8.8 mV
trap density (rough) = 1.0e+11 cm^-2 eV^-1
trap energy range = 0.417 eV
trap shift (size) = 9.7 mV
breakdown field (rough) = 10 MV/cm
field / breakdown field = 0.046
tunnel barrier (rough) = 3.1 eV
tunnel mass (rough) = 0.4 electron masses
tunnelling exponent = 56.0
tunnelling factor = 5e-25
valence-band states (rough) = 3e+19 cm^-3
holes / valence-band states = 0.0033
all tests passed
```
